# The Debye–Hückel law of the electron gas: limits and scaling

## 1. Model and dimensional analysis

Jellium is a gas of nonrelativistic, spin-unpolarised electrons of density $n$ in a rigid neutralising background, taken here in the thermodynamic limit. We use Hartree units, $\hbar=m=e^2/4\pi\epsilon_0=k_B=1$. The letters $f$ and $u$ denote contributions to the free energy and internal energy per electron. Density and temperature $T$ are specified by $r_s$ and $\theta$:

$$n=\frac{3}{4\pi r_s^3},\qquad E_F=\frac{(3\pi^2n)^{2/3}}{2}=\frac{1}{c\,r_s^2},\qquad \theta=\frac{T}{E_F},$$

where $c=2(4/9\pi)^{2/3}$ = 0.543.

The problem contains three lengths: the spacing $r_s$, the distance $b=1/T$ at which the Coulomb energy of a pair equals $T$, and the thermal length $\lambda=T^{-1/2}$, which is $\hbar/\sqrt{mk_BT}$ in ordinary units.

> **Predict.** How many independent dimensionless parameters are there, and how many survive in classical mechanics?

Three lengths give two ratios:

$$\Gamma=\frac{b}{r_s}=\frac{c\,r_s}{\theta},\qquad \frac{\lambda^2}{r_s^2}=\frac{c}{\theta}.$$

Of the three lengths, $\lambda$ alone contains $\hbar$. The classical interaction free energy divided by $T$ is therefore a function of the single coupling parameter $\Gamma$.

The Debye wave number $\kappa$ is defined by $\kappa^2=4\pi n/T=3\Gamma/r_s^2$. Three combinations will organise the corrections:

$$\varepsilon=\kappa b=\sqrt3\,\Gamma^{3/2},\qquad \eta=\kappa\lambda=\frac{c\sqrt{3r_s}}{\theta},\qquad \xi=\frac b\lambda=r_s\sqrt{\frac c\theta}.$$

## 2. The static ring term

The correlation free energy $f_c$ is what remains after the ideal Fermi gas and first-order exchange are subtracted. The ring approximation sets $nf_c=F_{\rm ring}/V$, with

$$\frac{F_{\rm ring}}{V}=\frac T2\sum_{l=-\infty}^{\infty}\int\frac{d^3q}{(2\pi)^3}\Big[\ln(1+v_q\Pi_l)-v_q\Pi_l\Big].$$

Here $v_q=4\pi/q^2$, and $\Pi_l=-\chi_0(q,i\omega_l)$ is minus the ideal density response at the Matsubara frequency $\omega_l=2\pi lT$. With occupations $N_k$ and $\Delta=\mathbf k\cdot\mathbf q+q^2/2$,

$$\Pi_l=2\int\frac{d^3k}{(2\pi)^3}\,\frac{N_k-N_{|\mathbf k+\mathbf q|}}{\Delta-i\omega_l}.$$

For $\theta\gg1$ the occupations are Maxwellian, so $N_{|\mathbf k+\mathbf q|}=N_ke^{-\Delta/T}$. The fraction becomes $(N_k/T)\int_0^1ds\,e^{-s(\Delta-i\omega_l)/T}$. Averaging over the Gaussian variable $\mathbf k\cdot\mathbf q$, whose variance is $q^2T$, gives

$$\Pi_l=\frac nT\,g_l(q\lambda),\qquad g_l(y)=\int_0^1ds\,\cos(2\pi ls)\,e^{-y^2s(1-s)/2}.$$

For $q\lambda\to0$, $g_0\to1$ and every other $g_l$ vanishes. The static term remains, with $\chi_0=-n/T$:

$$\frac{F_{\rm DH}}{V}=\frac{T}{4\pi^2}\int_0^\infty dq\,q^2\left[\ln\!\left(1+\frac{\kappa^2}{q^2}\right)-\frac{\kappa^2}{q^2}\right].$$

> **Predict.** The expansion of the bracket starts at $\kappa^4$. Is the integral proportional to $\kappa^4$?

It is not. That term multiplies $\int dq/q^2$, which diverges at small $q$. The expansion stops converging below $q=\kappa$, and a cutoff there gives $\kappa^4/\kappa=\kappa^3$. To find the coefficient, differentiate under the integral:

$$\frac{\partial}{\partial\kappa^2}\frac{F_{\rm DH}}V=-\frac{T}{4\pi^2}\int_0^\infty\frac{\kappa^2\,dq}{q^2+\kappa^2}=-\frac{T\kappa}{8\pi}.$$

Integrating from $\kappa=0$, where the free energy vanishes, yields the Debye–Hückel limiting law:

$$\boxed{\frac{F_{\rm DH}}V=-\frac{T\kappa^3}{12\pi}}$$

Since $n=T\kappa^2/4\pi$, the leading correlation free energy per electron is

$$f_{\rm DH}=-\frac\kappa3=-\frac{1}{\sqrt{3r_s^3T}},\qquad \frac{f_{\rm DH}}T=-\frac{\Gamma^{3/2}}{\sqrt3}=-\frac\varepsilon3.$$

> **Predict.** Given $f_{\rm DH}\propto n^{1/2}T^{-1/2}$, what are the energy and the pressure?

The relation $u=-T^2\,\partial(f/T)/\partial T$ gives $u_{\rm DH}=\tfrac32f_{\rm DH}$. The pressure contribution is $n^2\,\partial f/\partial n$, so a term $f\propto n^p$ adds $pf/T$ to $P/nT$. With $p=\tfrac12$ and the classical ideal pressure $nT$,

$$\frac{u_{\rm DH}}T=-\frac{\sqrt3}{2}\Gamma^{3/2},\qquad P=nT\left(1-\frac{\sqrt3}{6}\Gamma^{3/2}\right).$$

## 3. Small and large coupling

This section treats the gas classically down to distances of order $b$, which requires $\xi\gg1$.

**Small $\Gamma$.** Abe's resummation of the Mayer series expresses the terms beyond the rings as diagrams with at least three screened bonds at each vertex. A bond is $-w$, where $w=\varepsilon e^{-x}/x$ and $x=\kappa r$. Each vertex after the first brings a factor $n/\kappa^3=1/(4\pi\varepsilon)$. At $x\sim1$, a diagram with $M$ vertices and $J$ bonds thus counts as $\varepsilon^{J-M+1}$. Two vertices start at $\varepsilon^2$, and three vertices, needing five bonds, at $\varepsilon^3$. The two-vertex diagrams sum to

$$\frac{f_2}{T}=-\frac1{2\varepsilon}\int_0^\infty dx\,x^2\left(e^{-w}-1+w-\frac{w^2}2\right).$$

> **Predict.** Is this correction a pure power $\varepsilon^2$?

For $\varepsilon\ll x\ll1$ the integrand is proportional to $1/x$, so a logarithm appears. Split the range at $x_0$, with $\varepsilon\ll x_0\ll1$, and let $\gamma$ be Euler's constant.

- For $x>x_0$ the bracket is $-w^3/6$ at leading order. It contributes $(\varepsilon^2/12)[-\ln3x_0-\gamma]$.
- For $x<x_0$ put $w\simeq\varepsilon/x$. Three integrations by parts in $w$ give $(\varepsilon^2/12)[\ln(x_0/\varepsilon)-\gamma+\tfrac13+\tfrac12+1]$.

The splitting point cancels in the sum:

$$\frac{f_2}{T}\simeq-\frac{\varepsilon^2}{12}\left[\ln3\varepsilon+2\gamma-\frac{11}6\right].$$

Relative to $f_{\rm DH}$ this is of order $\varepsilon\ln\varepsilon$ and vanishes as $\Gamma\to0$.

**Large $\Gamma$.** The Lieb–Narnhofer theorem bounds the Coulomb energy per particle of jellium from below by $-9/(10r_s)$. For the classical gas this means $u/T\ge-9\Gamma/10$, so the energy cannot fall faster than linearly in $\Gamma$. The limiting law violates the bound when $(\sqrt3/2)\Gamma^{3/2}>9\Gamma/10$, that is, for $\Gamma>27/25$.

## 4. Small and large diffraction parameter

Return to the full ring sum with Maxwellian occupations, and take $\eta\ll1$.

> **Predict.** At small $y$, $g_0\simeq1-y^2/12$. Is the leading correction of relative order $\eta^2$?

The region $q\sim\kappa$ does contribute at relative order $\eta^2$, but the region $q\sim1/\lambda$ contributes at order $\eta$. There $v_q\Pi_l$ is at most of order $\eta^2$, so the logarithm can be expanded to second order. All Matsubara frequencies enter, and Parseval's theorem sums them:

$$\sum_lg_l^2=\int_0^1ds\,e^{-y^2s(1-s)}.$$

Subtracting the classical second-order integrand leaves a convergent integral, the diffraction term:

$$nf_d=\frac{T\kappa^4\lambda}{8\pi^2}\int_0^1ds\int_0^\infty\frac{dy}{y^2}\left[1-e^{-y^2s(1-s)}\right].$$

The $y$ integral equals $\sqrt{\pi s(1-s)}$, and $\int_0^1\sqrt{s(1-s)}\,ds=\pi/8$. Hence

$$\frac{f_d}{f_{\rm DH}}=-\frac{3\sqrt\pi}{16}\,\eta.$$

Diffraction reduces the magnitude of the ring free energy.

For the opposite regime, use the identity $\eta^2=3c\Gamma/\theta$. In a nondegenerate gas, $\eta\gg1$ requires $\Gamma\gg\theta\gg1$, which is strong coupling. Conversely, $\Gamma\ll1$ and $\theta\gg1$ together imply $\eta\ll1$.

## 5. Large and small degeneracy temperature

**Large $\theta$.** Define

$$z=\frac n2\left(\frac{2\pi}{T}\right)^{3/2}=\frac{4}{3\sqrt\pi}\,\theta^{-3/2}.$$

Expanding the Fermi function in the fugacity gives $z=e^{\mu/T}-2^{-3/2}e^{2\mu/T}+\dots$, where $\mu$ is the ideal chemical potential. Inversion gives $\mu/T=\ln z+2^{-3/2}z+\dots$. Integrating $\mu=\partial(nf)/\partial n$ yields the Pauli correction to the classical ideal gas:

$$\frac{f_P}{T}=\frac{z}{2^{5/2}}=\frac{\theta^{-3/2}}{3\sqrt{2\pi}}.$$

First-order exchange acts within each of two spin populations of density $n/2$, so $nf_x=-(n^2/4)\langle4\pi/p^2\rangle$. The momentum difference $\mathbf p$ is Gaussian with variance $2T$ per component, which gives $\langle p^{-2}\rangle=1/2T$ and

$$f_x=-\frac{\pi n}{2T}=-\frac{\kappa^2}{8}.$$

Statistics also changes the screening. The static response at small $q$ is $\Pi_0=\partial n/\partial\mu$, so $\kappa^2$ is replaced by $\kappa_s^2=4\pi\,\partial n/\partial\mu$. Suppose $\kappa_s$ is much smaller than the typical electron momentum, so that $\Pi_0$ is constant over $q\sim\kappa_s$. The static term is then $f_{\rm DH}S$, with $S=(\kappa_s/\kappa)^3$. The expansion of $\mu$ gives $\kappa_s^2/\kappa^2\simeq1-2^{-3/2}z$, and therefore

$$S\simeq1-\frac{\theta^{-3/2}}{\sqrt{2\pi}}\qquad(\theta\gg1).$$

> **Predict.** The formula $f_{\rm DH}\propto T^{-1/2}$ diverges on cooling. Does the static term diverge too?

**Small $\theta$.** The Sommerfeld expansion is $\mu\simeq E_F-\pi^2T^2/(12E_F)$. With $E_F\propto n^{2/3}$ it gives $\partial n/\partial\mu\simeq(3n/2E_F)(1-\pi^2\theta^2/12)$, so

$$S\simeq\left(\frac{3\theta}{2}\right)^{3/2}\left(1-\frac{\pi^2\theta^2}{8}\right)\qquad(\theta\ll1).$$

The static term $f_{\rm DH}S$ vanishes linearly in $T$. The frequency spacing $2\pi T$ vanishes with it, and the ring sum becomes an integral in which a single term has no weight. The two leading asymptotes of $S$ cross at $\theta=2/3$.

## 6. Crossovers

> **Predict.** Heat the gas at fixed density. Do all the quantum terms become small compared with $f_{\rm DH}$?

The Pauli term does not. The ratios are

$$\frac{f_P}{|f_{\rm DH}|}=\frac{1}{\sqrt{6\pi}\,(c\,r_s)^{3/2}},\qquad \frac{f_x}{f_{\rm DH}}=\frac{3\kappa}{8}=\frac38\sqrt{\frac{3c}{r_s\theta}}.$$

The exchange ratio falls as $\theta^{-1/2}$, the diffraction ratio as $\theta^{-1}$ and the screening correction as $\theta^{-3/2}$. The Pauli ratio is independent of temperature and equals one at $r_s=(6\pi)^{-1/3}/c$ = 0.692. The pressure formula of Section 2 therefore needs $r_s$ well above this value, in addition to $\Gamma\ll1$ and $\theta\gg1$.

The exchange ratio equals one on the line $r_s\theta=27c/64$ = 0.229. At $\theta\gg1$ this line lies at smaller $r_s$ than the Pauli crossover.

The terms linear in density, apart from a logarithm, form a sequence in $\xi$:

$$\frac{f_P}{T}=\frac{\pi^{3/2}}4n\lambda^3,\quad \frac{f_x}{T}=-\frac\pi2n\lambda^3\xi,\quad \frac{f_d}{T}=\frac{\pi^{3/2}}4n\lambda^3\xi^2,\quad \frac{f_2}{T}\sim n\lambda^3\xi^3\ln\frac1\varepsilon.$$

Quantum and classical corrections thus trade places near $\xi=1$, which is $T=1$ hartree. One more Coulomb line on the exchange term also gives the order $n\lambda^3\xi^2$. Consequently $f_d$ is the ring contribution at that order, and second-order exchange is a separate contribution outside the ring sum.

| Crossover | Line | $\theta$ at $r_s$ = 4 |
|---|---|---|
| $\lambda=b$ | $\theta=c\,r_s^2$ | 8.69 |
| Energy bound reached | $\theta=25c\,r_s/27$ | 2.01 |
| $\eta=1$ | $\theta=c\sqrt{3r_s}$ | 1.88 |
| Asymptotes of $S$ cross | $\theta=2/3$ | $2/3$ |

## 7. Numbers for $r_s$ = 4 and $\theta$ = 16

The temperature is 1.84 hartree, or 50.1 eV. The lengths are $b$ = 0.543, $\lambda$ = 0.737 and $1/\kappa$ = 6.27 bohr. The parameters are $\Gamma$ = 0.136, $\varepsilon$ = 0.0866, $\eta$ = 0.118 and $\xi$ = 0.737.

The limiting law gives $f_{\rm DH}$ = −0.0532 hartree (−1.45 eV), $u_{\rm DH}/T$ = −0.0433 and $P/nT$ = 0.9856.

> **Predict.** Which of the four derived quantum terms is largest here?

| Term | $f/T$ | Ratio to $f_{\rm DH}$ | Power $p$ of $n$ | Contribution to $P/nT$ |
|---|---|---|---|---|
| Debye–Hückel | -0.02888 | 1 | 1/2 | -0.01444 |
| Pauli | 0.00208 | −0.0720 | 1 | 0.00208 |
| Exchange | -0.00173 | 0.0598 | 1 | -0.00173 |
| Diffraction | 0.00113 | −0.0391 | 1 | 0.00113 |
| Screening, $(S-1)f_{\rm DH}$ | 0.00018 | −0.00623 | 3/2 | 0.00027 |

The Pauli term is largest, and each of the four is below a tenth of $|f_{\rm DH}|$. In the pressure, the Pauli, exchange and diffraction terms have twice the relative weight that they have in the free energy, because their power of $n$ is twice as large.

For a classical gas at the same $\Gamma$, the small-coupling formula gives $f_2/f_{\rm DH}$ = −0.0439. The electrons here have $\xi<1$, so they do not meet the premise $\xi\gg1$ of that formula, and $f_2$ cannot be added to the table.

Finally, vary $r_s$ at this $\theta$. Compression makes the Pauli term exceed $|f_{\rm DH}|$ below $r_s$ = 0.692. Expansion reaches $\xi=1$ at $r_s$ = 5.43, and the limiting law violates the classical energy bound above $r_s$ = 31.8.